# Piezoresistive signal of a doped layer in a bent cantilever, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the bent beam to the resistance change

A cantilever of length $L$, width $w$ and thickness $t$ is clamped at $x=0$ and carries a force $F$ at its free end, $x=L$. The depth $z$ is measured downward from the upper surface, so the beam occupies $0\le z\le t$. The force also points downward, which stretches the upper surface. Tensile stress is counted positive.

A resistor of length $\ell$ and width $b$ runs along the beam, starting at the clamp. It is a conducting layer of uniform doping that reaches from the upper surface to the depth $d$, with $0<d\le t$. The rest of the beam is electrically insulated from it. Current enters and leaves through the two end faces of the layer, each of which is at one potential. The beam is slender, its deflection is small, and its material is homogeneous and elastic. No net force pulls it along its length.

A resistor confined to the surface would feel the largest stress in the beam. The layer extends into material that is stressed less, and the problem is to find what this costs.

**(a) Find the longitudinal stress $\sigma(x,z)$ in the beam, and the shear stress that accompanies it.**

*Solution.* Consider a short piece of the beam bent into an arc of angle $\theta$. Let $z_n$ be the depth of the fibre that keeps its length, and $r$ its radius of curvature. The centre of curvature lies below the beam, so a fibre at depth $z$ has the radius $r+z_n-z$. Cross-sections that were plane remain plane in bending, and the strain of this fibre is therefore

$$
\varepsilon=\frac{(r+z_n-z)\theta-r\theta}{r\theta}=\frac{z_n-z}{r}.
$$

The side faces are free, so a narrow beam is under uniaxial stress, and $\sigma=E\varepsilon$ with Young's modulus $E$ for the direction of the beam. The depth $z_n$ follows from the absence of a net longitudinal force:

$$
0=w\int_0^t\sigma\,dz=\frac{wE}{r}\int_0^t(z_n-z)\,dz
=\frac{wE}{r}\left(z_nt-\frac{t^2}{2}\right).
$$

Hence $z_n=t/2$: the neutral plane is the mid-plane. Let $\sigma_s=Et/(2r)$ be the stress at $z=0$. Then

$$
\sigma(x,z)=\frac{E}{r}\left(\frac t2-z\right)=\sigma_s(x)\left(1-\frac{2z}{t}\right).
$$

The stress falls linearly from $\sigma_s$ at the top, through zero at the middle, to $-\sigma_s$ at the bottom.

The size of $\sigma_s$ follows from the balance of moments. The part of the beam beyond $x$ is loaded by $F$ with the lever arm $L-x$. The stress in the section at $x$ must supply the same moment about the mid-plane. Since $1-2z/t=(2/t)(t/2-z)$,

$$
F(L-x)=w\int_0^t\sigma\left(\frac t2-z\right)dz
=\frac{2w\sigma_s}{t}\int_0^t\left(\frac t2-z\right)^2dz
=\frac{2w\sigma_s}{t}\,\frac{t^3}{12}.
$$

The right side is $w\sigma_st^2/6$, and so

$$
\sigma_s(x)=\frac{6F(L-x)}{wt^2}.
$$

Because $\sigma$ changes along $x$, a small element of the beam would not be in balance without a shear stress $\sigma_{xz}$. Balance of forces along $x$ requires

$$
\frac{\partial\sigma_{xz}}{\partial z}=-\frac{\partial\sigma}{\partial x}
=\frac{6F}{wt^2}\left(1-\frac{2z}{t}\right).
$$

The upper surface is free, so $\sigma_{xz}=0$ at $z=0$. Integration from there gives

$$
\sigma_{xz}=\frac{6F}{wt^2}\left(z-\frac{z^2}{t}\right).
$$

This also vanishes at the lower surface, as it must. Its total over the section is $w\int_0^t\sigma_{xz}\,dz=(6F/t^2)(t^2/2-t^2/3)=F$, which is the force handed on toward the clamp.

The shear warps the cross-sections slightly, in conflict with the assumption of plane sections. The shear stress does not depend on $x$, however, so all sections warp alike. A displacement that is the same at every $x$ adds nothing to the longitudinal strain, and the linear law for $\sigma$ stands, provided the shear stress itself produces no longitudinal strain. This is so in an isotropic material and in a [110] beam on a (001) surface. In a silicon beam along $[11\bar2]$ on a (111) surface it is not, and $\sigma$ gains a term that is quadratic in depth and independent of $x$, with a size at the surfaces of about 0.38 times the largest shear stress. The linear law also fails near the clamp, over a distance of the order of $t$. A rigid clamp hinders the warping and also the Poisson strain across the thickness. In a slender beam the second effect dominates, because it scales with $\sigma_s$, while the first scales only with the shear stress.

The largest shear stress, at $z=t/2$, is $6F/(4wt)$. Divided by $\sigma_s$ it gives $t/[4(L-x)]$, which is small in a slender beam except near its tip. These shear stresses are averages over the width and hold point by point only in a narrow beam. In a wide beam the Poisson contraction redistributes them. For silicon along [110] with $w/t=20$, $\sigma_{xz}$ at the side faces is about 2.4 times the value above, and a stress $\sigma_{xy}$ of comparable size, odd across the width, appears. At this width both are still of order $t/(L-x)$ relative to $\sigma_s$. In wider beams they grow in proportion to the width and the Poisson ratio across it, $\nu_y$, and their relative size is of order $\nu_y w/(L-x)$.

**(b) The beam is cut from a cubic crystal with a (001) surface. Find the change of the longitudinal resistivity at a point, to first order in stress. Does the shear stress contribute?**

*Solution.* Without stress, the resistivity $\rho$ of a cubic crystal is the same in all directions. Stress adds a small tensor $\delta\rho_{ij}$. If the crystal has the full symmetry of a cube, as silicon does, three coefficients remain in the cube axes:

$$
\frac{\delta\rho_{ii}}{\rho}=\pi_{11}\sigma_{ii}+\pi_{12}\sum_{j\ne i}\sigma_{jj},
\qquad
\frac{\delta\rho_{ij}}{\rho}=\pi_{44}\sigma_{ij}\quad(i\ne j),
$$

without summation over $i$ in the first relation. Let $n_i$ be the components of the unit vector along the beam in the cube axes, and $m_i$ those of the unit vector along $z$. The longitudinal component is $\delta\rho_{xx}=\sum_{ij}n_in_j\,\delta\rho_{ij}$.

Take the longitudinal stress first. Its tensor is $\sigma_{ij}=\sigma n_in_j$, and its trace is $\sigma$. The diagonal terms contribute $\pi_{12}\sigma+(\pi_{11}-\pi_{12})\sigma\sum_in_i^4$. The others contribute $\pi_{44}\sigma\sum_{i\ne j}n_i^2n_j^2$, and this last sum equals $1-\sum_in_i^4$, because $(\sum_in_i^2)^2=1$. Thus

$$
\frac{\delta\rho_{xx}}{\rho}=\pi_l\sigma,\qquad
\pi_l=\pi_{12}+(\pi_{11}-\pi_{12})\sum_in_i^4+\pi_{44}\Big(1-\sum_in_i^4\Big).
$$

For a beam along [110], $\sum_in_i^4=1/2$ and $\pi_l=(\pi_{11}+\pi_{12}+\pi_{44})/2$.

Now take a shear stress $\tau=\sigma_{xz}$. Its tensor is $\sigma_{ij}=\tau(n_im_j+m_in_j)$. The trace is $2\tau\sum_in_im_i=0$, since the two directions are perpendicular. The diagonal terms therefore give $(\pi_{11}-\pi_{12})\,2\tau\sum_in_i^3m_i$. For the off-diagonal terms, note that the full sum $\sum_{ij}n_in_j\sigma_{ij}$ is $2\tau\sum_in_im_i=0$. Its off-diagonal part is thus minus its diagonal part, namely $-2\tau\sum_in_i^3m_i$. Together,

$$
\frac{\delta\rho_{xx}}{\rho}=2\tau\,(\pi_{11}-\pi_{12}-\pi_{44})\sum_in_i^3m_i .
$$

On a (001) surface $m=(0,0,1)$, while any beam direction in the surface has $n_3=0$. Every term of the sum vanishes, and $\sigma_{xz}$ does not contribute. The stress $\sigma_{xy}$ of a wide beam obeys the same formula with $m$ taken across the width. For a beam at the angle $\vartheta$ to [100] the sum is then $-\tfrac14\sin4\vartheta$, which vanishes along $\langle100\rangle$ and $\langle110\rangle$ but not in between.

This depends on the surface. For a beam along $[11\bar2]$ on a (111) surface, the sum is $(1+1-8)/(6\sqrt6\sqrt3)=-1/\sqrt{18}$, and the shear does change the longitudinal resistivity unless $\pi_{11}-\pi_{12}=\pi_{44}$. Its relative size is the ratio of shear to longitudinal stress found in (a), multiplied by the ratio of this shear coefficient to $\pi_l$, which can exceed one. It does not follow the linear depth law. In this orientation the quadratic term of $\sigma$ mentioned in (a) adds a change of comparable size, which is the larger of the two near the surface, where the shear stress vanishes.

**(c) The resistivity of a conductor changes by a small amount that varies from place to place. Find the change of its resistance to first order, without assuming that the current keeps its paths.**

*Solution.* Hold the total current $I$ fixed. Before the change, the current density is $\mathbf J$, and the field is $\rho\mathbf J=-\nabla\phi$. Afterwards the current density is $\mathbf J+\delta\mathbf J$. The dissipated power is $I^2$ times the resistance in both cases, so

$$
I^2(R+\delta R)=\int(\mathbf J+\delta\mathbf J)\cdot(\rho+\delta\rho)(\mathbf J+\delta\mathbf J)\,dV .
$$

Subtract $I^2R=\int\rho J^2\,dV$ and keep the terms of first order:

$$
I^2\,\delta R=\int\mathbf J\cdot\delta\rho\,\mathbf J\,dV+2\int\delta\mathbf J\cdot\rho\mathbf J\,dV .
$$

The second integral contains the redistribution of the current. Insert $\rho\mathbf J=-\nabla\phi$ and integrate by parts:

$$
\int\delta\mathbf J\cdot\rho\mathbf J\,dV
=-\oint\phi\,\delta\mathbf J\cdot d\mathbf A+\int\phi\,\nabla\cdot\delta\mathbf J\,dV .
$$

Charge does not accumulate in a steady current, so $\nabla\cdot\delta\mathbf J=0$ and the volume term vanishes. No current crosses the insulated walls. On each contact $\phi$ is constant and can be taken out of the surface integral, which leaves the change of the total current through that contact. This is zero because $I$ is held fixed. The whole integral vanishes, and

$$
\delta R=\frac1{I^2}\int\mathbf J\cdot\delta\rho\,\mathbf J\,dV .
$$

The current does rearrange itself, but this affects the resistance only from second order on.

In the uniformly doped layer the unperturbed current density is uniform and points along $x$. Only $\delta\rho_{xx}$ then enters, and division by $I^2R=\rho J^2\,\ell bd$ gives

$$
\frac{\delta R}{R}=\frac1{\ell bd}\int\frac{\delta\rho_{xx}}{\rho}\,dV .
$$

The fractional change of resistance is the volume average of the local fractional change of resistivity.

**(d) Find the signal $\delta R/R$ of the layer. What fraction is it of the signal of a vanishingly thin surface resistor with the same length, position and coefficient $\pi_l$?**

*Solution.* From (a) and (b), the local change is $\pi_l\sigma_s(x)(1-2z/t)$. It is a product of a function of $x$ and a function of $z$, so its volume average is the product of two averages:

$$
\frac{\delta R}{R}=\left[\frac1\ell\int_0^\ell\pi_l\sigma_s(x)\,dx\right]
\left[\frac1d\int_0^d\left(1-\frac{2z}{t}\right)dz\right].
$$

The depth average is

$$
\frac1d\left[z-\frac{z^2}{t}\right]_0^d=1-\frac dt .
$$

For a vanishingly thin resistor this factor tends to 1, while the first bracket is unchanged. The first bracket is therefore the surface signal $S_0$, and

$$
\boxed{\;\frac{\delta R}{R}=S_0\left(1-\frac dt\right)\;}
$$

The layer retains the fraction $1-d/t$. The factor is not $1-2d/t$, which is the relative stress at the bottom of the layer. The layer responds to its mean stress, which is the stress at its mid-depth $d/2$.

The surface signal contains the mean lever arm $L-\ell/2$. With $a=\pi_l\sigma_s(0)$, the local change at the surface next to the clamp,

$$
S_0=a\left(1-\frac{\ell}{2L}\right).
$$

A layer of depth $t/2$ fills the stretched half and retains one half of the signal. If the layer is deeper, the additional material is compressed and its contribution has the opposite sign. At $d=t$ the two halves cancel and no first-order signal remains, however strongly the beam is bent.

A numerical solution of the conduction problem gives the same fractions without using the averaging rule. For $\ell/L=0.4$, the layer was divided into 40 cells along $x$ and 12 in depth, and the balance of currents between cells was solved with $a=+0.005$ and $a=-0.005$. Half the difference of the two resistances, divided by the unstressed resistance of the same layer, is the linear signal. Divided by that of a very thin layer, it is 0.9000, 0.7000, 0.5000, 0.2000 and 0.0000 for $d/t=0.1$, 0.3, 0.5, 0.8 and 1.0, in agreement with $1-d/t$ to the digits given.

The absence of a longitudinal force matters. Suppose that the load also produces a uniform stress $\sigma_0$ in the beam, in addition to the bending stress with surface value $\sigma_s$. The uniform part is not reduced by averaging, and at a given $x$ the retained fraction becomes

$$
\frac{\sigma_0+\sigma_s(1-d/t)}{\sigma_0+\sigma_s}.
$$

It returns to $1-d/t$ for $\sigma_0=0$. A constant residual stress, which is present before the load is applied, shifts the resistance at rest but does not enter the linear change caused by the load.

## Second half: corrections and a worked example

The beam has length $L$, width $w$, thickness $t$ and Young's modulus $E$; $x$ runs from the clamp and $z$ down from the upper surface. A tip force $F$ produces the stress $\sigma_s(x)(1-2z/t)$, with $\sigma_s=6F(L-x)/(wt^2)$. The resistor has length $\ell$, width $b$ and depth $d$, and starts at the clamp. Its local resistivity changes by the fraction $\pi_l\sigma$, which is $a$ at the surface next to the clamp. To first order the signal is $\delta R/R=S_0(1-d/t)$, where $S_0=a[1-\ell/(2L)]$ belongs to a thin surface resistor. For a general conductor, $\delta R=I^{-2}\int\mathbf J\cdot\delta\rho\,\mathbf J\,dV$ with the unperturbed current density $\mathbf J$.

**(e) Find the second-order term for a short piece of the resistor, over which $\sigma_s$ is constant, if the local resistivity remains linear in stress.**

*Solution.* Let $a$ here denote $\pi_l\sigma_s$ at the position of the piece, and put $u=1-2z/t$. Slices at different depths lie in parallel under the same voltage, so their conductances add. A slice has its conductance divided by $1+au$. With angle brackets for the average over $0<z<d$, the total conductance is multiplied by

$$
\left\langle\frac1{1+au}\right\rangle=1-a\langle u\rangle+a^2\langle u^2\rangle+\dots
$$

The resistance is multiplied by the reciprocal. From $1/(1+s)=1-s+s^2-\dots$ with $s=-a\langle u\rangle+a^2\langle u^2\rangle$,

$$
\frac{\delta R}{R}=a\langle u\rangle-a^2\left(\langle u^2\rangle-\langle u\rangle^2\right)+\dots
$$

The second term is minus the variance of the local change. A depth spread evenly over an interval $d$ has the variance $d^2/12$, and $u$ varies $2/t$ times as fast as $z$, so the variance of $u$ is $(4/t^2)(d^2/12)=d^2/(3t^2)$. Hence

$$
\frac{\delta R}{R}=a\left(1-\frac dt\right)-\frac{a^2d^2}{3t^2}+\dots
$$

The correction is negative for either direction of bending, because more current flows where the resistivity has fallen. For $d=t$ it is the leading term, $-a^2/3$. A quadratic term $c(au)^2$ in the local resistivity itself would add $c\,a^2\langle u^2\rangle$. This is also second order in $a$, but it is not reduced by the factor $d^2/(3t^2)$. For $d/t=0.3$ it is $0.52\,c\,a^2$ against $-0.03\,a^2$, so it is the larger term once $|c|$ exceeds about 0.06.

To first order, a uniformly doped layer of depth $d$ retains the fraction $1-d/t$ of the signal of a thin surface resistor, and the second-order term has been found for a short piece of it. What remains is to treat doping that varies with depth, work through a numerical example with its corrections, compare the model with a real cantilever, and ask how thin the layer should be.

Numerical values quoted here were computed with a short program.
